# Why Renormalized Forward Euler Steps Tilt a Precessing Spin: verification in Python

```python
# Result under test: forward Euler plus renormalization, applied to the undamped
# precession dm/dt = omega b x m, obeys
#     tan(theta_n) = (1 + a^2)^(n/2) tan(theta_0),   a = omega*h,
# so the moment drifts to the equator of the field axis.
# m: unit moment, b: unit field direction, theta: angle between m and b,
# h: time step, omega = g*mu_B*B/hbar, lam: Landau-Lifshitz damping constant,
# r: residual axial anisotropy field divided by the applied field.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import jnp_zeros

b = np.array([1.0, 2.0, 2.0]) / 3
e1 = np.array([2.0, 1.0, -2.0]) / 3
e2 = np.cross(b, e1)
K = np.array([[0, -b[2], b[1]], [b[2], 0, -b[0]], [-b[1], b[0], 0]])


def start(theta_deg):
    t = np.radians(theta_deg)
    return np.cos(t) * b + np.sin(t) * e1


def polar(m):
    return np.degrees(np.arctan2(np.hypot(e1 @ m, e2 @ m), b @ m))


def phase(m):
    return np.arctan2(e2 @ m, e1 @ m)


def wrap(x):
    return (x + np.pi) % (2 * np.pi) - np.pi


def velocity(m, lam=0.0, r=0.0):
    c = b @ m
    return (1 + r * c) * (K @ m + lam * (b - c * m))


def euler(m, a, n, lam=0.0, r=0.0, renormalize=True):
    for _ in range(n):
        m = m + a * velocity(m, lam, r)
        if renormalize:
            m = m / np.sqrt(m @ m)
    return m


def accurate(m, tau, lam=0.0, r=0.0):
    sol = solve_ivp(lambda t, y: velocity(y, lam, r), (0, tau), m,
                    method="DOP853", rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def predicted_angle(theta_deg, a, n):
    t = np.radians(theta_deg)
    growth = (1 + a * a) ** (n / 2)
    return np.degrees(np.arctan2(growth * np.sin(t), np.cos(t)))


# Rough inputs for an ultrathin cobalt dot, assuming that interface anisotropy
# nearly cancels its shape anisotropy and leaves the small residual field below
g_factor, field, temperature = 2.2, 0.5, 300.0
Ms, diameter, thickness = 1.4e6, 30e-9, 1e-9
lam, residual_field, stiffness = 0.01, 0.05, 1.5e-11
theta0, total_time, h = 30.0, 1e-9, 1e-12
mu_B = const.physical_constants["Bohr magneton"][0]
omega = g_factor * mu_B * field / const.hbar
a = omega * h
n = round(total_time / h)
tau = omega * total_time
print(f"g factor (rough): {g_factor:.1f}")
print(f"applied field: {field:.2f} T")
print(f"angular precession rate: {omega*1e-12:.5f} rad/ps")
print(f"precession period: {2*np.pi/omega*1e12:.2f} ps")
print(f"initial polar angle: {theta0:.1f} deg")
print(f"run time: {total_time*1e9:.1f} ns")
print(f"a at 1 ps step: {a:.5f} rad")
print(f"perpendicular growth per 1 ps step: {np.sqrt(1+a*a):.6f}")

# True motion, and the closed form in both hemispheres
m0 = start(theta0)
true_end = accurate(m0, tau)
assert abs(polar(true_end) - theta0) < 1e-6
assert abs(np.linalg.norm(true_end) - 1) < 1e-8
assert abs(wrap(phase(true_end) - tau)) < 1e-7
print(f"true polar angle after run: {polar(true_end):.4f} deg")
for angle in (5.0, 30.0, 70.0, 110.0, 150.0):
    one = polar(euler(start(angle), a, 1))
    end = polar(euler(start(angle), a, n))
    assert abs(end - predicted_angle(angle, a, n)) < 1e-8
    assert abs(end - 90) < abs(one - 90) < abs(angle - 90)
assert abs(polar(euler(start(90), a, n)) - 90) < 1e-9
assert polar(euler(b.copy(), a, n)) < 1e-9
assert 180 - polar(euler(-b, a, n)) < 1e-9
for steps in (1, 200, 500):
    value = polar(euler(m0, a, steps))
    assert abs(value - predicted_angle(theta0, a, steps)) < 1e-8
    print(f"Euler angle after {steps} steps of 1 ps: {value:.3f} deg")
for step in (1e-12, 1e-13, 1e-14):
    count = round(total_time / step)
    value = polar(euler(m0, omega * step, count))
    assert abs(value - predicted_angle(theta0, omega * step, count)) < 1e-7
    print(f"Euler angle after 1 ns, step {step*1e12:.2f} ps: {value:.3f} deg")
opposite = polar(euler(start(150), a, n))
print(f"Euler angle after 1 ns from 150 deg, 1 ps step: {opposite:.3f} deg")

# Renormalization changes length, not direction
m_end = euler(m0, a, n)
raw = euler(m0, a, n, renormalize=False)
raw_length = np.linalg.norm(raw)
assert np.linalg.norm(raw / raw_length - m_end) < 1e-10
t0 = np.radians(theta0)
length_formula = np.sqrt(np.cos(t0)**2 + (1 + a*a)**n * np.sin(t0)**2)
assert abs(raw_length / length_formula - 1) < 1e-10
print(f"raw Euler length after 1 ns, 1 ps step: {raw_length:.3f} (no unit)")

# Phase lag, also present on the equator
lag = n * (a - np.arctan(a))
for m in (m0, start(90)):
    assert abs(wrap(tau - phase(euler(m, a, n)) - lag)) < 1e-9
assert abs(lag / (n * a**3 / 3) - 1) < a * a
print(f"phase lag after 1 ns, 1 ps step: {np.degrees(lag):.3f} deg")

# Small-step drift, order of convergence and equivalent damping
errors = []
for step in (2e-14, 1e-14):
    count = round(1e-10 / step)
    errors.append(np.radians(polar(euler(m0, omega*step, count)) - theta0))
linear_error = omega**2 * 1e-14 * 1e-10 * np.sin(2 * t0) / 4
assert abs(errors[0] / errors[1] - 2) < 0.02
assert abs(errors[1] / linear_error - 1) < 0.01
print(f"error ratio on halving step, 0.1 ns run: {errors[0]/errors[1]:.4f}")
log_rate = np.log(np.tan(np.radians(polar(m_end))) / np.tan(t0)) / total_time
assert abs(log_rate / (omega**2 * h / 2) - 1) < a * a
print(f"drift rate of ln tan(theta), 1 ps step: {log_rate*1e-9:.4f} 1/ns")
small_a = 1e-3
for angle in (20.0, 70.0, 120.0, 160.0):
    t = np.radians(angle)
    change = b @ euler(start(angle), small_a, 1) - np.cos(t)
    numerical_damping = change / (small_a * np.sin(t)**2)
    assert abs(numerical_damping / (-small_a*np.cos(t)/2) - 1) < 1e-5
first_change = b @ euler(m0, a, 1) - np.cos(t0)
print(f"equivalent damping at 30 deg, 1 ps: {first_change/(a*np.sin(t0)**2):.5f}")
h_one = 2*np.log(np.tan(np.radians(31))/np.tan(t0))/(omega**2*total_time)
n_one = int(np.ceil(total_time / h_one))
angle_one = polar(euler(m0, tau / n_one, n_one))
assert abs(angle_one - 31) < 1e-3
print(f"step for 1 deg error after 1 ns: {total_time/n_one*1e15:.3f} fs")
print(f"steps needed for that run: {n_one}")

# Heun with renormalization, and implicit midpoint without it
heun, midpoint = m0.copy(), m0.copy()
left, right = np.eye(3) - a * K / 2, np.eye(3) + a * K / 2
for _ in range(n):
    k1 = K @ heun
    k2 = K @ (heun + a * k1)
    heun = heun + a * (k1 + k2) / 2
    heun = heun / np.sqrt(heun @ heun)
    midpoint = np.linalg.solve(left, right @ midpoint)
heun_ratio = np.tan(np.radians(polar(heun))) / np.tan(t0)
assert abs(heun_ratio / (1 + a**4 / 4)**(n / 2) - 1) < 1e-10
assert abs(polar(midpoint) - theta0) < 1e-9
assert abs(np.linalg.norm(midpoint) - 1) < 1e-11
assert abs(wrap(phase(midpoint) - 2 * n * np.arctan(a / 2))) < 1e-9
midpoint_lag = wrap(tau - phase(midpoint))
print(f"Heun angle after 1 ns, 1 ps step: {polar(heun):.4f} deg")
print(f"implicit midpoint angle, same run: {polar(midpoint):.4f} deg")
print(f"implicit midpoint phase lag: {np.degrees(midpoint_lag):.3f} deg")

# Real damping: correct relaxation, instability threshold and false cone
damped = accurate(m0, tau, lam=lam)
damped_formula = 2 * np.arctan(np.tan(t0 / 2) * np.exp(-lam * tau))
assert abs(polar(damped) - np.degrees(damped_formula)) < 1e-6
a_critical = 2 * lam / (1 + lam**2)
assert polar(euler(start(0.05), 0.8 * a_critical, 20000, lam=lam)) < 0.04
assert polar(euler(start(0.05), 1.2 * a_critical, 20000, lam=lam)) > 0.07
s = 1 + 2 * lam**2
cone_cos = lam * (1 + np.sqrt(1 + a*a*s)) / (a * s)
cone = polar(euler(m0, a, 10000, lam=lam))
cone_other = polar(euler(start(150), a, 10000, lam=lam))
assert abs(np.cos(np.radians(cone)) - cone_cos) < 1e-9
assert abs(cone - cone_other) < 1e-7
assert abs(cone_cos / (2 * lam / a) - 1) < 0.01
print(f"damping constant (rough): {lam:.3f} (no unit)")
print(f"true damped angle after 1 ns: {polar(damped):.3f} deg")
damped_euler = polar(euler(m0, a, n, lam=lam))
print(f"damped Euler angle after 1 ns, 1 ps step: {damped_euler:.3f} deg")
print(f"false stationary cone angle, 1 ps step: {cone:.3f} deg")
print(f"cosine of false cone angle: {np.cos(np.radians(cone)):.5f}")
print(f"estimate 2*lam/a of that cosine: {2*lam/a:.5f}")
print(f"largest step with stable pole: {a_critical/omega*1e12:.4f} ps")

# Residual axial anisotropy: precession rate changes, true angle does not
r = residual_field / field
anisotropic = accurate(m0, tau, r=r)
assert abs(polar(anisotropic) - theta0) < 1e-6
shift = r * np.cos(t0)
assert abs(wrap(phase(anisotropic) - tau * (1 + shift))) < 1e-7
print(f"residual anisotropy field (rough): {residual_field*1e3:.0f} mT")
print(f"precession rate shift from it: {100*shift:.2f} percent")
print(f"true angle with it after 1 ns: {polar(anisotropic):.4f} deg")
print(f"Euler angle with it, 1 ps step: {polar(euler(m0, a, n, r=r)):.3f} deg")

# Thermal wandering and exchange stiffness of the dot
volume = np.pi * diameter**2 * thickness / 4
kappa = Ms * volume * field / (const.k * temperature)
thermal_rms = np.degrees(np.sqrt(2 * lam * tau / kappa))
wave_number = jnp_zeros(1, 1)[0] / (diameter / 2)
exchange_field = 2 * stiffness * wave_number**2 / Ms
energy_gain = kappa * (np.cos(t0) - b @ m_end)
print(f"dot diameter: {diameter*1e9:.0f} nm")
print(f"dot thickness: {thickness*1e9:.1f} nm")
print(f"saturation magnetization (rough): {Ms*1e-6:.2f} MA/m")
print(f"exchange stiffness (rough): {stiffness*1e12:.0f} pJ/m")
print(f"temperature: {temperature:.0f} K")
print(f"field energy scale Ms*V*B: {kappa:.1f} kT")
print(f"false energy gain after 1 ns, 1 ps step: {energy_gain:.1f} kT")
print(f"free-diffusion rms angle per axis in 1 ns: {thermal_rms:.2f} deg")
print(f"exchange field of lowest nonuniform mode: {exchange_field:.3f} T")
print("done: every assertion held")
```

Running it gives:

```
g factor (rough): 2.2
applied field: 0.50 T
angular precession rate: 0.09674 rad/ps
precession period: 64.95 ps
initial polar angle: 30.0 deg
run time: 1.0 ns
a at 1 ps step: 0.09674 rad
perpendicular growth per 1 ps step: 1.004668
true polar angle after run: 30.0000 deg
Euler angle after 1 steps of 1 ps: 30.116 deg
Euler angle after 200 steps of 1 ps: 55.690 deg
Euler angle after 500 steps of 1 ps: 80.421 deg
Euler angle after 1 ns, step 1.00 ps: 89.058 deg
Euler angle after 1 ns, step 0.10 ps: 42.669 deg
Euler angle after 1 ns, step 0.01 ps: 31.174 deg
Euler angle after 1 ns from 150 deg, 1 ps step: 90.942 deg
raw Euler length after 1 ns, 1 ps step: 52.671 (no unit)
phase lag after 1 ns, 1 ps step: 17.192 deg
error ratio on halving step, 0.1 ns run: 2.0023
drift rate of ln tan(theta), 1 ps step: 4.6571 1/ns
equivalent damping at 30 deg, 1 ps: -0.04181
step for 1 deg error after 1 ns: 8.531 fs
steps needed for that run: 117224
Heun angle after 1 ns, 1 ps step: 30.2723 deg
implicit midpoint angle, same run: 30.0000 deg
implicit midpoint phase lag: 4.316 deg
damping constant (rough): 0.010 (no unit)
true damped angle after 1 ns: 11.630 deg
damped Euler angle after 1 ns, 1 ps step: 76.952 deg
false stationary cone angle, 1 ps step: 78.042 deg
cosine of false cone angle: 0.20719
estimate 2*lam/a of that cosine: 0.20675
largest step with stable pole: 0.2067 ps
residual anisotropy field (rough): 50 mT
precession rate shift from it: 8.66 percent
true angle with it after 1 ns: 30.0000 deg
Euler angle with it, 1 ps step: 89.260 deg
dot diameter: 30 nm
dot thickness: 1.0 nm
saturation magnetization (rough): 1.40 MA/m
exchange stiffness (rough): 15 pJ/m
temperature: 300 K
field energy scale Ms*V*B: 119.5 kT
false energy gain after 1 ns, 1 ps step: 101.5 kT
free-diffusion rms angle per axis in 1 ns: 7.29 deg
exchange field of lowest nonuniform mode: 0.323 T
done: every assertion held
```
